# Mask-Height Errors in an Anamorphic 4x/8x Projector: Defocus and Astigmatism: verification in Python

```python
"""
Result under test: a mask displacement d in a projector with reductions 4 (x)
and 8 (y) shifts the paraxial wafer line foci by d/16 and d/64. This equals
a mean defocus 5d/128 plus an astigmatic half-difference 3d/128.

Symbols: mx, my = lateral magnification magnitudes; a, b = wafer direction
cosines along x, y; NA = wafer numerical aperture; tilt = chief-ray angle
at the mask in the y-z plane; z = wafer displacement along propagation.
Lengths are in nm unless a comment says otherwise. Both sides are in vacuum.
"""
import numpy as np
from scipy.optimize import minimize_scalar

MX, MY = 1 / 4, 1 / 8
WAVELENGTH = 13.5
K = 2 * np.pi / WAVELENGTH
NA = 0.55
HEIGHT = 100.0
TILT = np.deg2rad(5.4)
PITCH = 28.0
OBSCURATION = 0.2


def mask_path(a, b, d, mx=MX, my=MY, tilt=0.0):
    """Exact pupil path from mask displacement, relative to the chief ray."""
    gamma = np.sqrt(1 - (mx * a)**2 - (np.sin(tilt) + my * b)**2)
    return d * (np.cos(tilt) - gamma)


def wafer_path(a, b):
    """Exact path per unit wafer displacement, relative to the axis."""
    return 1 - np.sqrt(1 - a**2 - b**2)


def pupil(na, inner=0.0):
    """Area-average quadrature on a disc or annulus; weights sum to one."""
    node, weight = np.polynomial.legendre.leggauss(24)
    t = inner**2 + (1 - inner**2) * (node + 1) / 2
    phi = 2 * np.pi * np.arange(48) / 48
    rho, angle = np.meshgrid(np.sqrt(t), phi, indexing="ij")
    w = np.repeat(weight[:, None] / 2, 48, axis=1) / 48
    rho, angle, w = rho.ravel(), angle.ravel(), w.ravel()
    return na * rho * np.cos(angle), na * rho * np.sin(angle), w, rho, angle


# Paraxial ray matrices: locate images without using a wavefront formula.
def lens(f):
    return np.array([[1.0, 0.0], [-1 / f, 1.0]])


def gap(length):
    return np.array([[1.0, length], [0.0, 1.0]])


def image_distance(system):
    return -system[0, 1] / system[1, 1]


def relay_shift(reduction, d, half_track=1000.0):
    f2 = half_track / (reduction + 1)
    f1 = reduction * f2
    common = lens(f2) @ gap(f1 + f2) @ lens(f1)
    return (image_distance(common @ gap(f1 - d))
            - image_distance(common @ gap(f1)))


def single_lens_shift(reduction, d, f=100.0):
    u = f * (1 + reduction)
    return (image_distance(lens(f) @ gap(u - d))
            - image_distance(lens(f) @ gap(u)))


ray_d = 0.1  # mm in the ray-matrix tests
ray_x = relay_shift(4, ray_d) / ray_d
ray_y = relay_shift(8, ray_d) / ray_d
assert np.isclose(ray_x, 1 / 16, rtol=1e-7)
assert np.isclose(ray_y, 1 / 64, rtol=1e-7)
for reduction in (4, 8):
    factor = single_lens_shift(reduction, 1e-3) / 1e-3
    assert np.isclose(factor, 1 / reduction**2, rtol=1e-4)


# Scattered waves with true distances test the direction-dependent phase.
def scattered_field(source, observer, height):
    positions = np.array([[0., 0., height], [15., -20., height],
                          [-25., 10., height]])
    amplitudes = np.array([1.0, 0.4, 0.3])
    distance = (np.linalg.norm(source - positions, axis=1)
                + np.linalg.norm(observer - positions, axis=1))
    return np.sum(amplitudes * np.exp(1j * K * distance))


def unit_direction(x, y):
    return np.array([x, y, np.sqrt(1 - x*x - y*y)])


far = 1e9
chief = far * unit_direction(0.0, np.sin(TILT))
largest_phase_error = 0.0
for sx, sy in ((0.0, -np.sin(TILT)), (0.06, -0.12)):
    source = far * unit_direction(sx, sy)
    reference = (scattered_field(source, chief, HEIGHT)
                 / scattered_field(source, chief, 0.0))
    for a, b in ((0.5, 0.0), (0.0, 0.5), (0.0, -0.5), (-0.3, 0.35)):
        observer = far * unit_direction(MX * a, np.sin(TILT) + MY * b)
        ratio = (scattered_field(source, observer, HEIGHT)
                 / scattered_field(source, observer, 0.0))
        # Moving toward the observer shortens its path. The relative path
        # is positive when the outgoing axial cosine is below the chief's.
        path = np.angle(ratio / reference) / K
        error = abs(path - mask_path(a, b, HEIGHT, tilt=TILT))
        largest_phase_error = max(largest_phase_error, error)
assert largest_phase_error < 1e-4  # nm, finite-distance terms remain

# Curvatures for a tilted chief ray, by central differences.
h = 0.02
curve_x = (mask_path(h, 0, 1, tilt=TILT)
           + mask_path(-h, 0, 1, tilt=TILT)) / h**2
curve_y = (mask_path(0, h, 1, tilt=TILT)
           + mask_path(0, -h, 1, tilt=TILT)) / h**2
assert np.isclose(curve_x, MX**2 / np.cos(TILT), rtol=1e-4)
assert np.isclose(curve_y, MY**2 / np.cos(TILT)**3, rtol=1e-4)


# Zernike projections of the exact path at low aperture.
def zernike_pair(na, d, mx=MX, my=MY):
    a, b, w, rho, angle = pupil(na)
    path = mask_path(a, b, d, mx, my)
    defocus = np.sum(w * path * np.sqrt(3) * (2 * rho**2 - 1))
    astigmatism = np.sum(w * path * np.sqrt(6) * rho**2 * np.cos(2*angle))
    return defocus, astigmatism


def zernike_formula(na, d):
    return (5 * d * na**2 / (512 * np.sqrt(3)),
            3 * d * na**2 / (256 * np.sqrt(6)))


LOW_NA = 0.05
assert np.allclose(zernike_pair(LOW_NA, 5000.0),
                   zernike_formula(LOW_NA, 5000.0), rtol=1e-3)
iso_defocus, iso_astig = zernike_pair(LOW_NA, 5000.0, 1/4, 1/4)
assert abs(iso_astig) < 1e-9 * abs(iso_defocus)

# The brightest point image gives the common focus at low aperture.
a, b, w, _, _ = pupil(LOW_NA)
low_path = mask_path(a, b, 5000.0)
low_wafer = wafer_path(a, b)


def negative_peak(z):
    return -abs(np.sum(w * np.exp(1j * K * (low_path - z*low_wafer))))**2


peak_fit = minimize_scalar(negative_peak, bounds=(-1000, 1000),
                           method="bounded", options={"xatol": 1e-5})
peak_factor = peak_fit.x / 5000.0
assert np.isclose(peak_factor, 5 / 128, rtol=2e-3)


# Three-beam grating images find the two line foci through intensity.
def grating_focus(axis, pitch, d, tilt):
    order = np.array([-1, 0, 1])
    cosine = order * WAVELENGTH / pitch
    zero = np.zeros(3)
    a, b = (cosine, zero) if axis == "x" else (zero, cosine)
    path = mask_path(a, b, d, tilt=tilt)
    focus_path = wafer_path(a, b)
    position = np.arange(32) / 32
    amplitude = np.array([0.3, 0.5, 0.3])

    def fundamental(z):
        phase = K * (path - z * focus_path)
        waves = np.exp(2j * np.pi * np.outer(position, order) + 1j * phase)
        intensity = abs(waves @ amplitude)**2
        return np.mean(intensity * np.exp(-2j * np.pi * position))

    limit = 0.6 * WAVELENGTH / (4 * focus_path[2])
    fit = minimize_scalar(lambda z: -abs(fundamental(z)),
                          bounds=(-limit, limit), method="bounded",
                          options={"xatol": 1e-6})
    lateral = -np.angle(fundamental(fit.x)) * pitch / (2 * np.pi)
    return fit.x, lateral


low_pitch = WAVELENGTH / LOW_NA
low_x = grating_focus("x", low_pitch, 2000.0, 0.0)[0] / 2000.0
low_y = grating_focus("y", low_pitch, 2000.0, 0.0)[0] / 2000.0
assert np.isclose(low_x, 1 / 16, rtol=2e-3)
assert np.isclose(low_y, 1 / 64, rtol=2e-3)
grating_x, _ = grating_focus("x", PITCH, HEIGHT, TILT)
grating_y, lateral_image = grating_focus("y", PITCH, HEIGHT, TILT)
lateral_formula = MY * HEIGHT * np.tan(TILT)
assert np.isclose(abs(lateral_image), lateral_formula, rtol=5e-3)


# Full-aperture example: remove constant path and lateral shifts, then focus.
def fit_wavefront(inner=0.0, refocus=True):
    a, b, w, _, _ = pupil(NA, inner)
    path = mask_path(a, b, HEIGHT, tilt=TILT)
    columns = [np.ones_like(a), a, b]
    if refocus:
        columns.append(wafer_path(a, b))
    basis = np.column_stack(columns)
    root = np.sqrt(w)
    coefficient = np.linalg.lstsq(basis * root[:, None], path * root,
                                  rcond=None)[0]
    residual = path - basis @ coefficient
    rms = np.sqrt(np.sum(w * residual**2))
    strehl = abs(np.sum(w * np.exp(1j * K * residual)))**2
    return (coefficient[3] if refocus else 0.0), rms, strehl


_, rms_before, strehl_before = fit_wavefront(refocus=False)
best_z, rms_after, strehl_after = fit_wavefront()
annular_z, annular_rms, _ = fit_wavefront(inner=OBSCURATION)
defocus_rms, astig_rms = zernike_formula(NA, HEIGHT)
assert np.isclose(rms_after, astig_rms, rtol=0.05)
assert strehl_after > strehl_before

shift_x, shift_y = MX**2 * HEIGHT, MY**2 * HEIGHT
mean_shift = (shift_x + shift_y) / 2
half_difference = (shift_x - shift_y) / 2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS")
show("wavelength", WAVELENGTH, "nm", 1)
show("wafer NA", NA, "", 2)
show("mask height error", HEIGHT, "nm", 1)
show("rough mask chief-ray angle", np.rad2deg(TILT), "degrees", 1)
show("mask-side NA along x", NA * MX, "", 5)
show("mask-side NA along y", NA * MY, "", 5)
print("INDEPENDENT TESTS")
show("ray-matrix focus factor x", ray_x, "", 6)
show("ray-matrix focus factor y", ray_y, "", 6)
show("low-NA grating focus factor x", low_x, "", 6)
show("low-NA grating focus factor y", low_y, "", 6)
show("low-NA point-image focus factor", peak_factor, "", 6)
show("paraxial common focus factor 5/128", 5 / 128, "", 6)
print(f"largest scattered-path error: {largest_phase_error:.1e} nm")
print("PARAXIAL EXAMPLE")
show("wafer focus shift x", shift_x, "nm")
show("wafer focus shift y", shift_y, "nm")
show("mean focus shift", mean_shift, "nm")
show("astigmatic half-difference", half_difference, "nm")
show("focus difference x minus y", shift_x - shift_y, "nm")
show("quarter-wave focus scale", WAVELENGTH / (2 * NA**2), "nm", 2)
show("defocus coefficient", defocus_rms, "nm rms")
show("astigmatism coefficient", astig_rms, "nm rms")
show("astigmatism", 1000 * astig_rms / WAVELENGTH, "milliwaves rms", 2)
print("EXACT ANGLES AND TILTED CHIEF RAY")
show("tilted-ray quadratic focus factor x", curve_x, "", 6)
show("tilted-ray quadratic focus factor y", curve_y, "", 6)
show("best common wafer focus", best_z, "nm")
show("change from paraxial focus", 100*(best_z/mean_shift - 1), "%", 2)
show("wavefront before refocus", rms_before, "nm rms")
show("wavefront after refocus", rms_after, "nm rms")
show("Strehl ratio before refocus", strehl_before, "", 5)
show("Strehl ratio after refocus", strehl_after, "", 5)
show("lateral shift magnitude, formula", lateral_formula, "nm")
show("lateral shift magnitude, image", abs(lateral_image), "nm")
show("grating pitch", PITCH, "nm", 1)
show("grating best focus, variation along x", grating_x, "nm")
show("grating best focus, variation along y", grating_y, "nm")
show("rough obscuration radius / pupil radius", OBSCURATION, "", 2)
show("best common focus with obscuration", annular_z, "nm")
show("refocused wavefront with obscuration", annular_rms, "nm rms")
print("every check passed")
```

It prints:

```
INPUTS
wavelength: 13.5 nm
wafer NA: 0.55
mask height error: 100.0 nm
rough mask chief-ray angle: 5.4 degrees
mask-side NA along x: 0.13750
mask-side NA along y: 0.06875
INDEPENDENT TESTS
ray-matrix focus factor x: 0.062500
ray-matrix focus factor y: 0.015625
low-NA grating focus factor x: 0.062463
low-NA grating focus factor y: 0.015615
low-NA point-image focus factor: 0.039039
paraxial common focus factor 5/128: 0.039062
largest scattered-path error: 3.9e-07 nm
PARAXIAL EXAMPLE
wafer focus shift x: 6.2500 nm
wafer focus shift y: 1.5625 nm
mean focus shift: 3.9062 nm
astigmatic half-difference: 2.3438 nm
focus difference x minus y: 4.6875 nm
quarter-wave focus scale: 22.31 nm
defocus coefficient: 0.1706 nm rms
astigmatism coefficient: 0.1447 nm rms
astigmatism: 10.72 milliwaves rms
EXACT ANGLES AND TILTED CHIEF RAY
tilted-ray quadratic focus factor x: 0.062779
tilted-ray quadratic focus factor y: 0.015835
best common wafer focus: 3.6235 nm
change from paraxial focus: -7.24 %
wavefront before refocus: 0.2255 nm rms
wavefront after refocus: 0.1456 nm rms
Strehl ratio before refocus: 0.98904
Strehl ratio after refocus: 0.99542
lateral shift magnitude, formula: 1.1816 nm
lateral shift magnitude, image: 1.1838 nm
grating pitch: 28.0 nm
grating best focus, variation along x: 5.9107 nm
grating best focus, variation along y: 1.4868 nm
rough obscuration radius / pupil radius: 0.20
best common focus with obscuration: 3.6118 nm
refocused wavefront with obscuration: 0.1486 nm rms
every check passed
```
